# Why photoelastic and moving-boundary Brillouin couplings reinforce or cancel: verification in Python

```python
"""Photoelastic (PE) and moving-boundary (MB) coupling in a suspended slab.

Result under test, for TE0 light and symmetric thickness-stretch mode m = 1, 3:
  PE/MB = -[n^4 p12/(n^2-1)] F_m/(1+cos(theta)),
  F_m = 1 + cos(theta)/(1-(2 theta/(m pi))^2).
theta = transverse optical wavenumber times slab thickness d; n = core index;
p12 = photoelastic constant. Acoustic modes are scaled to unit OUTWARD motion
of both faces. Couplings are optical frequency shifts at fixed propagation
constant per face displacement. Lengths are in nm, frequencies in GHz.
Material values are rough typical values for InP.
"""
import numpy as np
from numpy.polynomial import legendre
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq

wavelength = 1550.0
n_core = 3.17
n_group_material = 3.3
p11, p12, p44 = -0.15, -0.13, -0.10
c11, c12, c44 = 101e9, 56e9, 46e9       # Pa
density = 4800.0                        # kg/m^3
gap_eV = 1.34
tpa_cm_per_GW = 25.0
temperature = 300.0                     # K
thickness = 650.0
width_um, length_um = 10.0, 100.0
power_W = 0.1
k_vac = 2 * np.pi / wavelength
optical_GHz = const.c / (wavelength * 1e-9) / 1e9
sound_speed = np.sqrt(c11 / density)


def optical_phase(d, k0=k_vac):
    half_v = k0 * d * np.sqrt(n_core**2 - 1) / 2
    return 2 * brentq(lambda x: np.cos(x) - x / half_v, 0, np.pi / 2,
                      xtol=1e-14)


def field_norm(d, core_weight=n_core**2):
    theta = optical_phase(d)
    k = theta / d
    decay = k * np.tan(theta / 2)
    return (core_weight * (d / 2 + np.sin(theta) / (2 * k))
            + np.cos(theta / 2)**2 / decay)


def strain_overlap(m, theta):
    return 1 + np.cos(theta) / (1 - (2 * theta / (m * np.pi))**2)


def couplings(d, m, p=p12):
    theta = optical_phase(d)
    scale = optical_GHz / (2 * field_norm(d))
    pe = scale * n_core**4 * p * strain_overlap(m, theta)
    mb = -scale * (n_core**2 - 1) * (1 + np.cos(theta))
    return pe, mb


def solved_wavenumber(d, m, strain_amp, edge_amp, p, n_group=n_core):
    """Vacuum wavenumber of the deformed slab at the original beta."""
    k = optical_phase(d) / d
    beta2 = (n_core * k_vac)**2 - k**2
    g = m * np.pi / d
    sign = np.sin(m * np.pi / 2)

    def mismatch(k0):
        index = n_core + (n_group - n_core) * (k0 / k_vac - 1)

        def rhs(x, y):
            strain = strain_amp * g * np.cos(g * x) / sign
            eps = index**2 - n_core**4 * p * strain
            return [y[1], (beta2 - eps * k0**2) * y[0]]
        end = solve_ivp(rhs, (0, d / 2 + edge_amp), [1.0, 0.0],
                        method="DOP853", rtol=1e-11, atol=1e-14).y[:, -1]
        return end[1] + np.sqrt(beta2 - k0**2) * end[0]
    return brentq(mismatch, 0.998 * k_vac, 1.002 * k_vac,
                  xtol=1e-17, rtol=1e-14)


def numerical_pull(d, m, use_pe, use_mb, p=p12, n_group=n_core):
    a = 0.1
    plus = solved_wavenumber(d, m, a * use_pe, a * use_mb, p, n_group)
    minus = solved_wavenumber(d, m, -a * use_pe, -a * use_mb, p, n_group)
    return optical_GHz * (plus - minus) / (2 * a * k_vac)


# Deformed-slab wave equation against the closed coupling formulas.
for d in (300.0, thickness):
    for m in (1, 3):
        for p in (p12, -p12):
            pe, mb = couplings(d, m, p)
            tol = 2e-4 * (abs(pe) + abs(mb))
            assert abs(numerical_pull(d, m, 1, 0, p) - pe) < tol
            assert abs(numerical_pull(d, m, 1, 1, p) - pe - mb) < tol
        assert abs(numerical_pull(d, m, 0, 1) - mb) < 2e-4 * abs(mb)

# Surface and interior parts of the strain overlap, by quadrature.
theta_main = optical_phase(thickness)
k_main = theta_main / thickness
surface_part = 2 * np.cos(theta_main / 2)**2
interior_part = {}
for m in (1, 3):
    def weighted_motion(x):
        u = np.sin(m * np.pi * x / thickness) / np.sin(m * np.pi / 2)
        return k_main * np.sin(2 * k_main * x) * u
    interior_part[m] = quad(weighted_motion, -thickness / 2, thickness / 2)[0]
    assert abs(surface_part + interior_part[m]
               - strain_overlap(m, theta_main)) < 1e-9

# Sign claims over the whole range of TE0 confinement.
angles = np.linspace(0.01, 3.14, 2001)
assert np.all(strain_overlap(1, angles) > 0)
assert np.all(np.diff(strain_overlap(3, angles)) < 0)
assert strain_overlap(3, angles[0]) > 0 > strain_overlap(3, angles[-1])
phases = [optical_phase(d) for d in np.linspace(100, 2000, 60)]
assert np.all(np.diff(phases) > 0)


def null_thickness(p):
    return brentq(lambda d: sum(couplings(d, 3, p)), 300, 2000)


pe_zero = brentq(lambda d: strain_overlap(3, optical_phase(d)), 300, 2000)
total_null = null_thickness(p12)
assert pe_zero < total_null
assert abs(numerical_pull(total_null, 3, 1, 1)) < 5e-4 * abs(
    couplings(total_null, 3)[1])

# In-plane crystal rotation leaves the relevant photoelastic constant fixed.
eye = np.eye(3)
p_tensor = (p12 * np.einsum("ij,kl->ijkl", eye, eye)
            + p44 * (np.einsum("ik,jl->ijkl", eye, eye)
                     + np.einsum("il,jk->ijkl", eye, eye)))
for i in range(3):
    p_tensor[i, i, i, i] += p11 - p12 - 2 * p44
for angle in (0.3, np.pi / 4):
    c, s = np.cos(angle), np.sin(angle)
    rot = np.array([[1, 0, 0], [0, c, -s], [0, s, c]])
    turned = np.einsum("ai,bj,ck,dl,ijkl->abcd", rot, rot, rot, rot, p_tensor)
    assert abs(turned[1, 1, 0, 0] - p12) < 1e-12


def elastic_mode(m, lateral_k, d=thickness, size=12):
    """Free-face elastic diagonalization; y is a cube axis.

    u_x = f(x) cos(lateral_k y), u_y = g(x) sin(lateral_k y).
    Returns acoustic frequency and PE and MB optical pulls.
    """
    nodes, weights = legendre.leggauss(60)
    w = weights * d / 2
    x = nodes * d / 2

    def basis(degrees):
        values, slopes = [], []
        for degree in degrees:
            coef = np.eye(degree + 1)[degree]
            values.append(legendre.legval(nodes, coef))
            slopes.append(legendre.legval(nodes, legendre.legder(coef)) * 2 / d)
        return np.array(values), np.array(slopes)
    f, df = basis(range(1, 2 * size, 2))
    g, dg = basis(range(0, 2 * size, 2))

    def inner(a, b):
        return (a * w) @ b.T
    q = lateral_k
    ff = c11 * inner(df, df) + c44 * q**2 * inner(f, f)
    gg = c44 * inner(dg, dg) + c11 * q**2 * inner(g, g)
    fg = c12 * q * inner(df, g) - c44 * q * inner(f, dg)
    stiffness = np.block([[ff, fg], [fg.T, gg]])
    zero = np.zeros((size, size))
    mass = density * np.block([[inner(f, f), zero], [zero, inner(g, g)]])
    values, vectors = eigh(stiffness, mass)
    target = np.sin(m * np.pi * x / d)
    overlap = np.abs((f * w) @ target @ vectors[:size])
    pick = int(np.argmax(overlap))
    cf, cg = vectors[:size, pick], vectors[size:, pick]
    edge = np.sum(cf)                   # odd Legendre values at +1 are one
    cf, cg = cf / edge, cg / edge
    intensity = np.cos(optical_phase(d) * x / d)**2
    strain_term = p12 * (cf @ df) + p11 * q * (cg @ g)
    scale = optical_GHz / (2 * field_norm(d))
    pe = scale * n_core**4 * np.sum(w * intensity * strain_term)
    return np.sqrt(values[pick]) / (2 * np.pi), pe, couplings(d, m)[1]


acoustic_GHz = {m: m * sound_speed / (2 * thickness) for m in (1, 3)}
for m in (1, 3):
    frequency, pe_elastic, _ = elastic_mode(m, 0.0)
    assert abs(frequency / acoustic_GHz[m] - 1) < 1e-7
    assert abs(pe_elastic - couplings(thickness, m)[0]) < 1e-4
    shifts = [elastic_mode(m, np.pi / (1000 * w))[1] - pe_elastic
              for w in (40.0, 80.0)]
    assert abs(shifts[0] / shifts[1] - 4) < 0.2   # inverse-square width law

# Material dispersion changes the common normalization only.
dispersion_factor = field_norm(thickness) / field_norm(
    thickness, n_core * n_group_material)
for flags, part in (((1, 0), 0), ((0, 1), 1)):
    expected = couplings(thickness, 1)[part] * dispersion_factor
    found = numerical_pull(thickness, 1, *flags, n_group=n_group_material)
    assert abs(found / expected - 1) < 3e-4


def propagation(k0):
    return np.sqrt((n_core * k0)**2
                   - (optical_phase(thickness, k0) / thickness)**2)


step = 1e-4 * k_vac
mode_group_index = (propagation(k_vac + step)
                    - propagation(k_vac - step)) / (2 * step)
photon_eV = const.h * optical_GHz * 1e9 / const.e
v_number = k_vac * thickness * np.sqrt(n_core**2 - 1)

print(f"InP, rough: n {n_core}, p11 {p11}, p12 {p12}")
print(f"rough c11, c12, c44: {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"rough density: {density:.0f} kg/m^3")
print(f"wavelength {wavelength:.0f} nm; optical freq {optical_GHz/1e3:.2f} THz")
print(f"main thickness {thickness:.0f} nm; sound speed {sound_speed:.0f} m/s")
print(f"V {v_number:.3f}; TE modes guided {int(v_number/np.pi)+1}")
print(f"theta {theta_main:.4f} rad; norm N {field_norm(thickness):.1f} nm")
print(f"surface part of overlap, both modes: {surface_part:.4f}")
for m in (1, 3):
    print(f"m={m}: acoustic frequency {acoustic_GHz[m]:.3f} GHz")
    print(f"m={m}: interior part {interior_part[m]:.4f}, "
          f"F {strain_overlap(m, theta_main):.4f}")
for d in (300.0, thickness, 900.0):
    print(f"d={d:.0f} nm: theta {optical_phase(d):.4f} rad")
    for m in (1, 3):
        pe, mb = couplings(d, m)
        factor = (pe + mb)**2 / (pe**2 + mb**2)
        print(f"  m={m}: PE {pe:.2f}, MB {mb:.2f}, total {pe+mb:.2f} GHz/nm")
        print(f"  m={m}: PE/MB {pe/mb:.3f}; interference factor {factor:.4f}")
for m in (1, 3):
    total = sum(couplings(thickness, m))
    print(f"main m={m} total: {total*1e9*const.h/const.e*1e3:.4f} meV/nm")
    pe, mb = couplings(thickness, m, -p12)
    print(f"p12 reversed, main m={m}: PE {pe:.2f}, total {pe+mb:.2f} GHz/nm")
theta_zero = optical_phase(pe_zero)
print(f"m=3 PE sign change: d {pe_zero:.1f} nm, theta {theta_zero:.4f} rad")
print(f"m=3 complete null: d {total_null:.1f} nm, "
      f"theta {optical_phase(total_null):.4f} rad")
print(f"null if |p12| is 20% smaller / larger: {null_thickness(0.8*p12):.1f}"
      f" / {null_thickness(1.2*p12):.1f} nm")
for w in (width_um, 3.0):
    for m in (1, 3):
        freq, pe, mb = elastic_mode(m, np.pi / (1000 * w))
        print(f"width {w:.0f} um, m={m}: {freq:.3f} GHz, PE {pe:.2f}, "
              f"total {pe+mb:.2f} GHz/nm")
q_axial = 2 * np.pi * acoustic_GHz[3] * 1e9 * mode_group_index / const.c
print(f"optical mode group index, no material dispersion: "
      f"{mode_group_index:.3f}")
print(f"m=3 axial acoustic wavevector times d: {q_axial*thickness*1e-9:.2e}")
print(f"dispersion factor (rough material group index {n_group_material}): "
      f"{dispersion_factor:.4f}")
area = width_um * length_um * 1e-12
modal_mass = density * thickness * 1e-9 * area / 2
thermal_m = np.sqrt(const.k * temperature / modal_mass) / (
    2 * np.pi * acoustic_GHz[1] * 1e9)
print(f"m=1 thermal rms, {temperature:.0f} K, {width_um:.0f} x "
      f"{length_um:.0f} um: {thermal_m*1e15:.2f} fm")
print(f"photon {photon_eV:.4f} eV; two photons {2*photon_eV:.4f} eV; "
      f"rough gap {gap_eV} eV")
intensity_GW = power_W / (width_um * 1e-4 * thickness * 1e-7) / 1e9
tpa_loss = 10 / np.log(10) * tpa_cm_per_GW * intensity_GW
print(f"two-photon loss at {power_W*1000:.0f} mW, {width_um:.0f} um width, "
      f"rough {tpa_cm_per_GW:.0f} cm/GW: {tpa_loss:.3f} dB/cm")
print("all good")
```

Output:

```
InP, rough: n 3.17, p11 -0.15, p12 -0.13
rough c11, c12, c44: 101, 56, 46 GPa
rough density: 4800 kg/m^3
wavelength 1550 nm; optical freq 193.41 THz
main thickness 650 nm; sound speed 4587 m/s
V 7.926; TE modes guided 3
theta 2.4998 rad; norm N 4056.5 nm
surface part of overlap, both modes: 0.1989
m=1: acoustic frequency 3.529 GHz
m=1: interior part 1.3237, F 1.5226
m=3: acoustic frequency 10.586 GHz
m=3: interior part -0.3137, F -0.1148
d=300 nm: theta 1.9907 rad
  m=1: PE -953.20, MB -232.67, total -1185.87 GHz/nm
  m=1: PE/MB 4.097; interference factor 1.4607
  m=3: PE -287.06, MB -232.67, total -519.73 GHz/nm
  m=3: PE/MB 1.234; interference factor 1.9783
d=650 nm: theta 2.4998 rad
  m=1: PE -476.52, MB -42.92, total -519.44 GHz/nm
  m=1: PE/MB 11.103; interference factor 1.1787
  m=3: PE 35.92, MB -42.92, total -7.00 GHz/nm
  m=3: PE/MB -0.837; interference factor 0.0157
d=900 nm: theta 2.6532 rad
  m=1: PE -351.92, MB -19.20, total -371.12 GHz/nm
  m=1: PE/MB 18.325; interference factor 1.1088
  m=3: PE 69.83, MB -19.20, total 50.63 GHz/nm
  m=3: PE/MB -3.636; interference factor 0.4886
main m=1 total: -2.1482 meV/nm
p12 reversed, main m=1: PE 476.52, total 433.60 GHz/nm
main m=3 total: -0.0290 meV/nm
p12 reversed, main m=3: PE -35.92, total -78.83 GHz/nm
m=3 PE sign change: d 546.5 nm, theta 2.4036 rad
m=3 complete null: d 667.8 nm, theta 2.5139 rad
null if |p12| is 20% smaller / larger: 694.0 / 649.6 nm
width 10 um, m=1: 3.524 GHz, PE -477.22, total -520.13 GHz/nm
width 10 um, m=3: 10.595 GHz, PE 35.67, total -7.25 GHz/nm
width 3 um, m=1: 3.479 GHz, PE -485.34, total -528.26 GHz/nm
width 3 um, m=3: 10.678 GHz, PE 33.58, total -9.33 GHz/nm
optical mode group index, no material dispersion: 3.260
m=3 axial acoustic wavevector times d: 4.70e-04
dispersion factor (rough material group index 3.3): 0.9607
m=1 thermal rms, 300 K, 10 x 100 um: 2.32 fm
photon 0.7999 eV; two photons 1.5998 eV; rough gap 1.34 eV
two-photon loss at 100 mW, 10 um width, rough 25 cm/GW: 0.167 dB/cm
all good
```
